# Nucleation barrier of a box-shaped crystal on a foreign substrate

A crystal nucleus with square base of side $a$ and height $h$ sits on a flat foreign substrate and exchanges atoms with the adatoms around it. Its barrier to growth follows from three quantities: the free energy $\gamma$ of its facets, the adhesion $W$ to the substrate, and the driving energy $g$ per crystal volume. For $g>0$ and $0\le W<2\gamma$ the results derived below are

$$
a^*=\frac{4\gamma}{g},\qquad h^*=\frac{2(2\gamma-W)}{g},\qquad G^*=\frac{16\gamma^2(2\gamma-W)}{g^2}.
$$

## Premises and conventions

1. **Shape.** The crystal is cubic and its box is bounded by $\{100\}$ faces, one of which lies on the substrate. The top and the four side faces are equivalent by symmetry, so they share one free energy $\gamma>0$ per area. The lengths $a$ and $h$ vary continuously.
2. **Substrate.** The substrate is amorphous, flat, rigid and homogeneous. Its free surface has energy $\gamma_s$ per area and its interface with the crystal has energy $\gamma_i$ per area, both independent of position and of the crystal's azimuth.
3. **Energy terms.** The nucleus is free of stress. Edges and corners carry no energy of their own, and $\gamma$, $\gamma_s$ and $\gamma_i$ do not depend on size or on the adatom density.
4. **Reservoir.** Temperature $T$ and adatom chemical potential $\mu$ are fixed. The free energy $G$ is the change of the grand potential relative to the bare substrate with its adatoms, so $G<0$ favours the nucleus.

The adhesion $W$ is the reversible work per area that separates the interface into two free surfaces. Separation creates $\gamma+\gamma_s$ and removes $\gamma_i$, hence

$$
W=\gamma+\gamma_s-\gamma_i. \tag{1}
$$

## The driving energy

Let $\mu_c$ be the chemical potential of the bulk crystal, $\Omega$ its volume per atom and $\Delta\mu=\mu-\mu_c$. Moving $N$ atoms from the reservoir into bulk crystal changes the free energy by $-N\Delta\mu$. Since $N=V/\Omega$ for a crystal of volume $V$, this is $-gV$ with

$$
g=\frac{\Delta\mu}{\Omega}. \tag{2}
$$

For dilute, non-interacting adatoms of density $n$ on equivalent sites, $\mu$ equals a function of temperature plus $k_BT\ln n$. If $n_e$ is the density in equilibrium with the bulk crystal, subtraction gives

$$
\Delta\mu=k_BT\ln S,\qquad S=\frac{n}{n_e}. \tag{3}
$$

The ratio $S$ is also a ratio of beam fluxes. Before nuclei capture adatoms, an incident flux $J$ and a mean residence time $\tau$ give $dn/dt=J-n/\tau$, with the steady state $n=J\tau$. The time $\tau$ is independent of density for non-interacting adatoms. Therefore $S=J/J_e$, where $J_e$ is the flux that maintains $n_e$. Growth requires $S>1$, which makes $g$ positive.

## Free energy of the box

The nucleus creates a top face of area $a^2$ and four side faces of total area $4ah$. Under its base, an area $a^2$ of free substrate is replaced by interface. Together with the volume term,

$$
G=-ga^2h+\gamma(a^2+4ah)+(\gamma_i-\gamma_s)a^2. \tag{4}
$$

Equation (1) gives $\gamma_i-\gamma_s=\gamma-W$. With the abbreviation

$$
D=2\gamma-W>0,
$$

the free energy becomes

$$
G(a,h)=-ga^2h+4\gamma ah+Da^2. \tag{5}
$$

The quantity $D$ is the net cost per base area of the top face and the interface together.

## The stationary point

At the critical size both derivatives vanish. The derivative with respect to height is

$$
\frac{\partial G}{\partial h}=a(4\gamma-ga)=0
\quad\Longrightarrow\quad a^*=\frac{4\gamma}{g}, \tag{6}
$$

because $a>0$. The derivative with respect to the base is

$$
\frac{\partial G}{\partial a}=-2gah+4\gamma h+2Da=0. \tag{7}
$$

At $a=a^*$ the first term is $-8\gamma h$ and the last is $8\gamma D/g$. Thus $-4\gamma h+8\gamma D/g=0$, and

$$
h^*=\frac{2D}{g}=\frac{2(2\gamma-W)}{g}. \tag{8}
$$

In equation (5) the first two terms combine to $ah(4\gamma-ga)$, which vanishes at $a^*$. What remains is

$$
G^*=D\,(a^*)^2=\frac{16\gamma^2(2\gamma-W)}{g^2}. \tag{9}
$$

The second derivatives at this point are

$$
\frac{\partial^2G}{\partial h^2}=0,\qquad
\frac{\partial^2G}{\partial a\,\partial h}=-4\gamma,\qquad
\frac{\partial^2G}{\partial a^2}=-2gh^*+2D=-2D.
$$

Their determinant is $-16\gamma^2<0$, so the stationary point is a saddle.

## Why the saddle is the barrier

The barrier is the smallest value that the highest point of a growth path can have. A growth path runs continuously from $a=0$ to a box with $G\le0$. Two steps show that this value is $G^*$.

**No path has a lower maximum.** Write equation (5) as

$$
G=ah(4\gamma-ga)+Da^2.
$$

For $a,h>0$ and $a\le a^*$ the first term is non-negative and the second is positive. A box with $G\le0$ therefore has $a>a^*$, and every growth path crosses $a=a^*$. There $G=D(a^*)^2=G^*$, whatever the height. The maximum along any path is thus at least $G^*$.

**One path has exactly this maximum.** Take at each volume $V=a^2h$ the box of lowest free energy. With $h=V/a^2$, the surface part of equation (5) is

$$
A(a)=\frac{4\gamma V}{a}+Da^2,\qquad
A'(a)=-\frac{4\gamma V}{a^2}+2Da. \tag{10}
$$

Since $A''(a)=8\gamma V/a^3+2D>0$, the zero of $A'$ is the minimum. It lies at $a^3=2\gamma V/D$. Inserting $V=a^2h$ gives the equilibrium proportion

$$
\frac{h}{a}=\frac{D}{2\gamma}=1-\frac{W}{2\gamma}. \tag{11}
$$

Along this path equation (5) becomes

$$
G_{\rm path}(a)=3Da^2-\frac{gD}{2\gamma}a^3,\qquad
G_{\rm path}'(a)=6Da\left(1-\frac{ga}{4\gamma}\right). \tag{12}
$$

The path rises up to $a^*=4\gamma/g$ and falls beyond it. Its maximum is $48\gamma^2D/g^2-32\gamma^2D/g^2=G^*$, and it reaches $G=0$ at $a=6\gamma/g$. The lower bound is attained, so $G^*$ is the barrier.

## Consequences

**Critical volume.** From equations (6) and (8),

$$
V^*=(a^*)^2h^*=\frac{32\gamma^2D}{g^3},\qquad G^*=\frac{gV^*}{2}. \tag{13}
$$

**Effect of adhesion.** For $W=0$ the critical box is a cube of side $4\gamma/g$ with barrier $32\gamma^3/g^2$. This agrees with a free cube of side $L$, for which $6\gamma L^2-gL^3$ has its maximum at the same side and with the same value. Adhesion leaves the critical base unchanged and lowers the height, volume and barrier by one common factor:

$$
\frac{G^*(W)}{G^*(0)}=\frac{V^*(W)}{V^*(0)}=1-\frac{W}{2\gamma}. \tag{14}
$$

**Effect of supersaturation.** With $g=\Delta\mu/\Omega$ the barrier is $16\gamma^2D\Omega^2/\Delta\mu^2$. Its derivative at fixed temperature and surface energies is

$$
\frac{\partial G^*}{\partial\Delta\mu}=-\frac{32\gamma^2D\Omega^2}{\Delta\mu^3}=-N^*,\qquad N^*=\frac{V^*}{\Omega}. \tag{15}
$$

By equation (3), $G^*/k_BT$ then falls at the rate $N^*$ per unit of $\ln S$.

**The wetting limit.** As $W$ approaches $2\gamma$ from below, $h^*$ and $G^*$ tend to zero while $a^*$ stays fixed. For $W\ge2\gamma$, $A'(a)$ in equation (10) is negative at every $a>0$. A box of fixed volume and continuously variable height then lowers its energy by spreading, and it has no equilibrium proportion. The condition $W<2\gamma$ thus separates three-dimensional islands from wetting.

## The smallest possible height

A crystal on the substrate has at least one atomic layer, of thickness $d$. Now impose $h\ge d$ and keep the height continuous above $d$.

**Case $h^*\ge d$.** The barrier remains $G^*$. The lower bound holds as before, and a path that attains it starts at $h=d$ and widens to $a_d=2\gamma d/D$, where it joins the equilibrium proportion. Here $D\ge gd/2$, so $a_d\le a^*$. On the first part,

$$
\frac{\partial G}{\partial a}=4\gamma d-2(gd-D)a.
$$

For $D\ge gd$ this is positive. For $gd/2\le D<gd$ it vanishes at $2\gamma d/(gd-D)\ge a^*\ge a_d$. In both cases $G$ rises up to the junction, and the maximum of the whole path is still $G^*$.

**Case $h^*<d$.** Now $0<D<gd/2$. At $h=d$ the free energy $4\gamma da-(gd-D)a^2$ has its maximum at

$$
a_1=\frac{2\gamma d}{gd-D},\qquad G_1=\frac{4\gamma^2d^2}{gd-D}. \tag{16}
$$

Since $gd-D>gd/2$, $a_1<a^*$. Every growth path crosses $a_1$ on its way to $a>a^*$. At $a_1$ the derivative $\partial G/\partial h=a_1(4\gamma-ga_1)$ is positive, so $G(a_1,h)\ge G_1$ for $h\ge d$. The path at constant $h=d$ attains this bound, and the barrier is that of a single-layer nucleus.

The two cases meet at $D=gd/2$, where both formulas give $8\gamma^2d/g$. The corresponding adhesion is

$$
W_1=2\gamma-\frac{gd}{2}. \tag{17}
$$

## Numerical illustration: a model of Cu nuclei on amorphous silica

The substrate temperature is $T=$ 1000 K. The parameters of the model are assumed: $\gamma=$ 1.6 J/m², $W=$ 0.8 J/m², $\Omega=$ 0.012 nm³, $d=$ 0.18 nm and $S=$ 1000. The results belong to this model.

Equations (3) and (2) give $\Delta\mu=$ 0.595 eV per atom and $g=$ 49.6 eV/nm³. The net base cost is $D=$ 2.40 J/m², or 15.0 eV/nm². The critical nucleus follows:

| Quantity | Value |
|---|---|
| Base side $a^*=4\gamma/g$ | 0.805 nm |
| Height $h^*=2D/g$ | 0.604 nm |
| Atoms $N^*=(a^*)^2h^*/\Omega$ | 32.6 |
| Barrier $G^*=16\gamma^2D/g^2$ | 9.71 eV |
| Barrier in thermal units $G^*/k_BT$ | 113 |
| Barrier without adhesion $32\gamma^3/g^2$ | 13.0 eV |

The height exceeds $d$, so the three-dimensional barrier applies. The adhesion at which the single-layer nucleus takes over is $W_1=$ 2.48 J/m², above the assumed $W$. The assumed adhesion reduces the barrier to the fraction $1-W/(2\gamma)=$ 0.750 of its value without adhesion, and the critical base side remains 0.805 nm.